# How does C⁺ + N₂ capture at 5 K respond to rotation, cooling and charge reversal?

The Langevin rate contains neither temperature nor rotational state, but a linear molecule can carry a quadrupole moment. Starting from C⁺ + N₂($j=0$) at 5 K, what happens to the capture rate if I excite $j=1$, cool to 0.01 K, or reverse the ion's charge?

## Answer

**Model.** Take a point charge $q=e$ and a rigid linear rotor with levels $Bj(j+1)$, isotropic polarizability volume $\alpha$ and quadrupole moment $Q=\sum_i q_ir_i^2P_2(\cos\theta_i)$. Assume $\alpha$ = 1.7 Å³, $Q$ = −1 $ea_0^2$ and $B$ = 0.25 meV; all results are this model's. Masses of 12 and 28 amu give the reduced mass $\mu$.

Translation is classical and thermal, and crossing the barrier means capture. The rotor follows one channel $(j,\Omega)$ adiabatically; the projections $\Omega$ on the collision axis are equally populated.

To second order in the coupling $KP_2(\cos\theta)/R^3$, with $K=qQ/4\pi\varepsilon_0$ and $C_4=\alpha q^2/8\pi\varepsilon_0$,

$$V=\frac{fK}{R^3}-\frac{C_4}{R^4}-\frac{gK^2}{BR^6},\qquad f=\frac{j(j+1)-3\Omega^2}{(2j-1)(2j+3)}.$$

For $j\le1$, $g=|\langle j+2,\Omega|P_2|j,\Omega\rangle|^2/(4j+6)$:

| $(j,\Omega)$ | $f$ | $g$ |
|---|---|---|
| $(0,0)$ | 0 | 0.0333 |
| $(1,0)$ | 2/5 | 0.0154 |
| $(1,\pm1)$ | −1/5 | 0.0103 |

With $R_T=(C_4/k_BT)^{1/4}$ and $u=R_T/R$, and for $q=\pm e$,

$$V/k_BT=xu^3-u^4-yu^6,\qquad x\propto fqQ\,T^{-1/4},\quad y\propto g\,T^{1/2}.$$

Orbital angular momentum $L$ adds $\lambda u^2$, where $\lambda=L^2/(2\mu k_BTR_T^2)$. The barrier's position $u$ and scaled height $\epsilon$ obey

$$\lambda=-\tfrac32xu+2u^2+3yu^4,\qquad \epsilon=-\tfrac12xu^3+u^4+2yu^6.$$

The thermal flux over these barriers gives

$$\frac{k}{k_L}=\frac1{\sqrt\pi}\int_0^\infty e^{-\epsilon}\,d\lambda,\tag{1}$$

with the Langevin rate $k_L=2\pi\sqrt{2C_4/\mu}$ = 1.05 × 10⁻⁹ cm³/s. To first order in $x$ and $y$,

$$k/k_L=1+[y-\Gamma(5/4)\,x]/\sqrt\pi.\tag{2}$$

For dominant $R^{-3}$ attraction ($x\to-\infty$),

$$k/k_L\simeq\frac{3\Gamma(4/3)}{\sqrt\pi}\left(\frac{|x|}{2}\right)^{2/3}\propto T^{-1/6}.\tag{3}$$

**Predictions.** Initially $x=0$, so the $R^{-6}$ attraction puts $k$ above $k_L$.

1. **Excite $j=1$: slower.** Since $qQ<0$, $\Omega=0$ is attractive and $\Omega=\pm1$ repulsive. The repulsive barrier at $L=0$ corresponds to 0.21 K, so these channels remain open at 5 K. The terms linear in $x$ cancel in the average over $\Omega$. The mean $g$ is 9/25 of that for $j=0$, so the excess over $k_L$ should shrink by about this factor.
2. **Cool $j=0$: slower.** The excess vanishes as $y\propto\sqrt T$, and $k$ approaches $k_L$.
3. **Cool $j=1$: eventually faster.** The repulsive channels close. The remaining third of the collisions capture as $T^{-1/6}$, which eventually outweighs that loss.
4. **Reverse the charge in case 3: faster.** Two channels now attract, each with half the strength. By (3), the rate gains a factor $2\cdot2^{-2/3}=2^{1/3}$.

**Calculation.** The table gives $k/k_L$ averaged over $\Omega$. The estimates use (2) in the first three rows and (3), with repulsive channels closed, in the last two.

| Case | $j$ | $T$ (K) | $q$ | Estimate | Integral (1) | Change in (1) |
|---|---|---|---|---|---|---|
| start | 0 | 5 | $+e$ | 1.59 | 1.33 | |
| 1 | 1 | 5 | $+e$ | 1.21 | 1.12 | −16% from start |
| 2 | 0 | 0.01 | $+e$ | 1.027 | 1.025 | −23% from start |
| 3 | 1 | 0.01 | $+e$ | 1.28 | 1.34 | +20% from case 1 |
| 4 | 1 | 0.01 | $-e$ | 1.61 | 1.80 | +34% from case 3 |

All four signs agree with the predictions. The linear estimate overshoots at 5 K, where $y$ = 1.05 for $j=0$, but excitation multiplies the excess by 0.37, close to 9/25. Estimate (3) falls short because it omits the attractive $R^{-4}$ and $R^{-6}$ terms.

In case 3 the attractive channel rises from 1.91 to 4.03 times $k_L$, while each repulsive channel drops from 0.73 to 6 × 10⁻¹¹ times $k_L$. Their competition makes the response to cooling non-monotonic: at 0.2 K the $j=1$ rate is 0.95 $k_L$, below the Langevin value.